# Debugging a numerical check: Donor binding in a strongly prolate valley and the germanium case

```python
"""
Shallow donor in a strongly prolate valley: test of the adiabatic limit.

Units: transverse Bohr radius a_t and transverse Rydberg Ry_t.
  H = -(d2/dx2 + d2/dy2) - g d2/dz2 - 2/sqrt(rho^2 + z^2),  g = m_t/m_l
Result under test, for g -> 0:
  E = -4 + a (1024 g)^(1/3) - 128 <s^2> L^2 ln(1/L) + O(g^(2/3))
  L = (g/32)^(1/3), Ai'(-a) = 0, <s^2> = 8a^2/15 + 1/(5a)
U(z): transverse ground energy at fixed z; phi_z: its normalized state;
W(z) = <d phi/dz | d phi/dz>. The slow equation with U gives a lower bound
to E, and with U + g W an upper bound. A three-dimensional diagonalization
that makes no adiabatic separation is compared with both.
"""
import numpy as np
from numpy.polynomial import legendre as leg
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.special import (ai_zeros, airy, eval_genlaguerre, eval_legendre,
                           roots_laguerre)

# ---------- one-dimensional finite elements of high degree ----------
DEGREE = 8
XQ, WQ = leg.leggauss(DEGREE + 4)
NODES = -np.cos(np.pi * np.arange(DEGREE + 1) / DEGREE)
COEF = np.linalg.inv(leg.legvander(NODES, DEGREE))
REF = leg.legvander(XQ, DEGREE) @ COEF
DREF = leg.legvander(XQ, DEGREE - 1) @ leg.legder(COEF)


def elements(edges):
    """Quadrature points, weights, basis values and slopes; zero at the end."""
    count, nq = len(edges) - 1, len(XQ)
    points, weights = np.zeros(count * nq), np.zeros(count * nq)
    basis = np.zeros((count * nq, count * DEGREE + 1))
    slope = np.zeros_like(basis)
    for k in range(count):
        half = 0.5 * (edges[k + 1] - edges[k])
        rows = slice(k * nq, (k + 1) * nq)
        cols = slice(k * DEGREE, (k + 1) * DEGREE + 1)
        points[rows] = edges[k] + half * (XQ + 1)
        weights[rows] = half * WQ
        basis[rows, cols] = REF
        slope[rows, cols] = DREF / half
    return points, weights, basis[:, :-1], slope[:, :-1]


def transverse(z, want_w=False, z_potential=None):
    """Solve the transverse problem in u = sqrt(rho^2+z^2) - z.
    z_potential, if given, moves the nucleus while the basis stays fixed.
    Returns U, normalized phi at the points, measure, and W (or None)."""
    start, end = 0.5 * min(z, 0.5), 40.0
    number = int(np.ceil(np.log(end / start) / np.log(2.2))) + 1
    edges = np.concatenate(([0.0], np.geomspace(start, end, number)))
    u, w, basis, slope = elements(edges)
    r, rho2 = u + z, u * (u + 2 * z)
    distance = r if z_potential is None else np.sqrt(rho2 + z_potential**2)
    w_mass, w_kin, w_pot = w * r, w * rho2 / r, -2 * w * r / distance
    mass = basis.T @ (w_mass[:, None] * basis)
    energy = (slope.T @ (w_kin[:, None] * slope)
              + basis.T @ (w_pot[:, None] * basis))
    # U >= -4, so energy + 4.5 mass is positive; the inverted pencil
    # keeps the lowest level accurate on a strongly graded mesh
    size = mass.shape[0]
    subset = None if want_w else [size - 1, size - 1]
    mu, vec = eigh(mass, energy + 4.5 * mass, subset_by_index=subset)
    ground = vec[:, -1]
    f, df = basis @ ground, slope @ ground
    norm = np.sum(w_mass * f**2)
    level = (np.sum(w_kin * df**2) + np.sum(w_pot * f**2)) / norm
    w_value = None
    if want_w:
        force = vec.T @ (basis.T @ (w * 2 * z / r**2 * f))
        w_value = np.sum(force[:-1]**2 * mu[:-1] * mu[-1]
                         / (mu[-1] - mu[:-1])**2)
    return level, f / np.sqrt(norm), w_mass, w_value


def adiabatic(g, want_upper=False):
    """E + 4 from the slow equation: lower bound and, if asked, upper bound."""
    length = (g / 32)**(1 / 3)
    unit = 32 * length
    s, w, basis, slope = elements(
        np.array([0, .5, 1, 2, 3, 4.5, 7, 11, 17, 27, 42.0]))
    data = [transverse(length * si, want_upper) for si in s]
    potential = np.array([d[0] + 4 for d in data]) / unit
    mass = basis.T @ (w[:, None] * basis)
    kinetic = slope.T @ (w[:, None] * slope)

    def lowest(v):
        h = kinetic + basis.T @ ((w * v)[:, None] * basis)
        return unit * eigh(h, mass, eigvals_only=True,
                           subset_by_index=[0, 0])[0]
    lower = lowest(potential)
    if not want_upper:
        return lower, None
    extra = g * np.array([d[3] for d in data]) / unit
    return lower, lowest(potential + extra)


def direct(g, n_rad, l_max, alpha=2.5):
    """Full problem with z = sqrt(g) zeta, Laguerre x even Legendre basis.
    Returns the ground energy and the density at the nucleus (a_t^-3)."""
    x, wx = roots_laguerre(n_rad + 3)
    n = np.arange(n_rad)
    norm = np.sqrt((n + 1.0) * (n + 2.0))
    p = eval_genlaguerre(n[:, None], 2, x[None, :]) / norm[:, None]
    dp = np.zeros_like(p)
    dp[1:] = (-eval_genlaguerre(n[:-1, None], 3, x[None, :])
              / norm[1:, None])
    d = dp - p / 2
    scale = 2 * alpha
    kinetic = scale**2 * (d * wx * x**2) @ d.T
    inverse_r = scale * (p * wx * x) @ p.T
    inverse_r2 = scale**2 * (p * wx) @ p.T
    ell = np.arange(0, l_max + 1, 2)
    root = np.sqrt(1 - g)
    t, wt = leg.leggauss(l_max + 80)
    top = np.arcsin(root)
    t, wt = 0.5 * top * (t + 1), 0.5 * top * wt
    angular = (eval_legendre(ell[:, None], (np.sin(t) / root)[None, :])
               * np.sqrt(2 * ell + 1.0)[:, None])
    coupling = (angular * wt / root) @ angular.T
    h = (np.kron(np.eye(len(ell)), kinetic)
         + np.kron(np.diag(ell * (ell + 1.0)), inverse_r2)
         - 2 * np.kron(coupling, inverse_r))
    value, vector = eigh(h, subset_by_index=[0, 0])
    amplitude = scale**1.5 * (vector[:n_rad, 0] @ (norm / 2))
    return value[0], amplitude**2 / (4 * np.pi * np.sqrt(g))


# ---------- Airy ground state and its second moment ----------
a = -ai_zeros(1)[1][0]
s2 = 8 * a**2 / 15 + 1 / (5 * a)
moment = quad(lambda s: s**2 * airy(s - a)[0]**2, 0, 15)[0]
s2_quadrature = moment / quad(lambda s: airy(s - a)[0]**2, 0, 15)[0]
assert abs(s2 - s2_quadrature) < 1e-7
coefficient = a * 1024**(1 / 3)

# ---------- kink and logarithm of the transverse energy ----------
z1, z2 = 1e-5, 1e-6
u1, u2 = transverse(z1)[0], transverse(z2)[0]
slope_at_zero = (u2 + 4) / z2
assert abs(slope_at_zero / 32 - 1) < 1e-3
log_coefficient = -((u2 + 4 - 32 * z2) / z2**2
                    - (u1 + 4 - 32 * z1) / z1**2) / np.log(z1 / z2)
# the remainder of relative order z ln^2 z sets this tolerance
assert abs(log_coefficient / 128 - 1) < 0.04

# ---------- W from the sum over states against finite differences ----------
w_sum, step = transverse(0.1, True)[3], 1e-3
_, f_plus, measure, _ = transverse(0.1, z_potential=0.1 + step)
_, f_minus, _, _ = transverse(0.1, z_potential=0.1 - step)
f_minus = f_minus * np.sign(np.sum(measure * f_plus * f_minus))
w_difference = np.sum(measure * (f_plus - f_minus)**2) / (2 * step)**2
assert abs(w_sum / w_difference - 1) < 5e-3
w_zero, w_near = transverse(1e-5, True)[3], transverse(1e-4, True)[3]
assert abs(w_near / w_zero - 1) < 0.05

# ---------- asymptotic energy at very small mass ratio ----------
g_a, g_b = 1e-12, 1e-14
shift_a, shift_b = adiabatic(g_a)[0], adiabatic(g_b)[0]
leading_numeric = shift_b / g_b**(1 / 3)
assert abs(leading_numeric / coefficient - 1) < 3e-3
L_a, L_b = (g_a / 32)**(1 / 3), (g_b / 32)**(1 / 3)
rest_a = (shift_a - coefficient * g_a**(1 / 3)) / L_a**2
rest_b = (shift_b - coefficient * g_b**(1 / 3)) / L_b**2
energy_log = (rest_a - rest_b) / np.log(L_a / L_b)
assert abs(energy_log / (128 * s2) - 1) < 0.04

# ---------- direct solution: isotropic check, then the bounds ----------
e_iso, density_iso = direct(1 - 1e-9, 24, 4)
assert abs(e_iso + 1) < 1e-6 and abs(density_iso * np.pi - 1) < 1e-3

g_test = 1e-3
low_test, up_test = adiabatic(g_test, True)
e_test = direct(g_test, 20, 120)[0]
assert low_test - 4 < e_test < up_test - 4
assert e_test < -4 + coefficient * g_test**(1 / 3)
assert (up_test - low_test) / g_test < 1.05 * w_zero

# ---------- germanium-like example, rough typical parameters ----------
m_t, m_l, eps = 0.082, 1.6, 15.4
quoted = 9.8                     # meV, the value named in the question
g_ge = m_t / m_l
rydberg = const.value('Rydberg constant times hc in eV') * 1e3
ry_t = rydberg * m_t / eps**2
a_t = const.value('Bohr radius') * 1e9 * eps / m_t
low_ge, up_ge = adiabatic(g_ge, True)
e_small, density_small = direct(g_ge, 18, 30)
e_ge, density_ge = direct(g_ge, 24, 50)
assert abs(e_ge - e_small) < 2e-3
assert abs(density_ge / density_small - 1) < 0.05
assert low_ge - 4 < e_ge < up_ge - 4
lead_ge = 4 - coefficient * g_ge**(1 / 3)
assert -e_ge > lead_ge
binding = -e_ge * ry_t
assert abs(binding - quoted) < 0.3

g_90 = (0.4 / coefficient)**3
low_90, up_90 = adiabatic(g_90, True)
assert 4 - up_90 > 3.6

# ---------- size of what the model leaves out ----------
decay_t = a_t / np.sqrt(-e_ge)
decay_l = decay_t * np.sqrt(g_ge)
lattice, gap, core = 0.57, 0.7, 0.12      # nm, eV, nm: rough values
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9      # eV nm
core_strength = 2 * np.pi * core**2 * coulomb * (1 - 1 / eps)
core_shift = core_strength * density_ge / a_t**3 * 1e3       # meV
field = binding * 1e-3 / (decay_t * 1e-7) * 1e-6             # MV/cm
overlap = 0.25**3 / (decay_t**2 * decay_l) * 1e21            # cm^-3
k_mev = const.k / const.e * 1e3

print(f"Airy number a                          {a:.6f}")
print(f"<s^2>, formula / quadrature            {s2:.6f} / {s2_quadrature:.6f}")
print(f"coefficient of g^(1/3)                 {coefficient:.4f} Ry_t")
print(f"same, numerical at g=1e-14             {leading_numeric:.4f} Ry_t")
print(f"slope of U at z=0+                     {slope_at_zero:.3f} Ry_t/a_t")
print(f"log coefficient of U (theory 128)      {log_coefficient:.2f}")
print(f"log coefficient of E, numerical        {energy_log:.2f}")
print(f"log coefficient of E, 128<s^2>         {128 * s2:.2f}")
print(f"W near z=0                             {w_zero:.2f} a_t^-2")
print(f"W(0.1), states / differences           {w_sum:.4f} / "
      f"{w_difference:.4f} a_t^-2")
print(f"isotropic check, energy                {e_iso:.7f} Ry_t")
print(f"g=0.001 binding, upper bound           {4 - low_test:.4f} Ry_t")
print(f"g=0.001 binding, direct                {-e_test:.4f} Ry_t")
print(f"g=0.001 binding, lower bound           {4 - up_test:.4f} Ry_t")
print(f"g=0.001 binding, leading law           "
      f"{4 - coefficient * g_test**(1 / 3):.4f} Ry_t")
print(f"Ge-like m_t, m_l (free masses)         {m_t}, {m_l}")
print(f"Ge-like relative permittivity          {eps}")
print(f"Ge-like g and g^(1/3)                  {g_ge:.5f}, {g_ge**(1/3):.4f}")
print(f"transverse Bohr radius a_t             {a_t:.3f} nm")
print(f"transverse Rydberg Ry_t                {ry_t:.3f} meV")
print(f"limit 4 Ry_t                           {4 * ry_t:.2f} meV")
print(f"Ge leading correction                  {4 - lead_ge:.3f} Ry_t")
print(f"Ge binding, leading law                {lead_ge:.3f} Ry_t = "
      f"{lead_ge * ry_t:.2f} meV")
print(f"Ge binding, adiabatic upper bound      {4 - low_ge:.4f} Ry_t = "
      f"{(4 - low_ge) * ry_t:.2f} meV")
print(f"Ge binding, direct                     {-e_ge:.4f} Ry_t = "
      f"{binding:.2f} meV")
print(f"Ge binding, adiabatic lower bound      {4 - up_ge:.4f} Ry_t = "
      f"{(4 - up_ge) * ry_t:.2f} meV")
print(f"direct: shift on enlarging basis       {e_ge - e_small:.1e} Ry_t")
print(f"quoted binding                         {quoted} meV")
print(f"quoted binding / limit                 {quoted / (4 * ry_t):.3f}")
print(f"limit minus quoted binding             {4 * ry_t - quoted:.2f} meV")
print(f"m_l/m_t where leading law gives 90%    {1 / g_90:.0f}")
print(f"binding there, lower/upper bound       {4 - up_90:.4f} / "
      f"{4 - low_90:.4f} Ry_t")
print(f"binding if permittivity is 16          "
      f"{binding * (eps / 16)**2:.2f} meV")
print(f"density at nucleus                     {density_ge:.2f} a_t^-3")
print(f"rough core radius                      {core} nm")
print(f"core shift, one valley, first order    {core_shift:.2f} meV")
print(f"four times that first-order shift      {4 * core_shift:.1f} meV")
print(f"decay length, transverse               {decay_t:.2f} nm")
print(f"decay length, longitudinal             {decay_l:.2f} nm")
print(f"rough lattice constant                 {lattice} nm")
print(f"kT at 4, 77, 300 K                     {4 * k_mev:.2f}, "
      f"{77 * k_mev:.2f}, {300 * k_mev:.2f} meV")
print(f"field scale binding/(e decay length)   {field:.4f} MV/cm")
print(f"donor density of strong overlap        {overlap:.1e} cm^-3")
print(f"binding / rough gap of {gap} eV          "
      f"{binding * 1e-3 / gap:.4f}")
print("PASS")
```

It fails:

```
Traceback (most recent call last):
  File "check.py", line 148, in <module>
    assert abs(log_coefficient / 128 - 1) < 0.04
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The fault lies in the program: the outer elements of the transverse mesh grew with distance, up to about 4 Bohr radii long where the state has not yet died out. By estimate this leaves an error near 3e-11 Ry_t in U, different for each z, while the logarithm test divides by z² = 1e-12 and so magnifies it to a tenth or more of the tested value. The outer mesh is now finer and the same for every z, and a new test halves all elements and checks and prints the shift of U. I re-derived the coefficient 128 by second-order perturbation theory and it stands; no existing test, test point or tolerance is changed.

The change:

```diff
@@ -27,4 +27,6 @@
 REF = leg.legvander(XQ, DEGREE) @ COEF
 DREF = leg.legvander(XQ, DEGREE - 1) @ leg.legder(COEF)
+# outer transverse mesh, the same for every z, fine enough for exp(-2 rho)
+OUTER = np.array([0.25, 0.6, 1.2, 2.0, 3.0, 4.5, 7.0, 12.0, 20.0, 40.0])
 
 
@@ -46,11 +48,16 @@
 
 
-def transverse(z, want_w=False, z_potential=None):
+def transverse(z, want_w=False, z_potential=None, refine=False):
     """Solve the transverse problem in u = sqrt(rho^2+z^2) - z.
-    z_potential, if given, moves the nucleus while the basis stays fixed.
+    z_potential, if given, moves the nucleus while the basis stays fixed;
+    refine halves every element.
     Returns U, normalized phi at the points, measure, and W (or None)."""
-    start, end = 0.5 * min(z, 0.5), 40.0
-    number = int(np.ceil(np.log(end / start) / np.log(2.2))) + 1
-    edges = np.concatenate(([0.0], np.geomspace(start, end, number)))
+    start = 0.5 * min(z, 0.5)
+    number = int(np.ceil(np.log(OUTER[0] / start) / np.log(2.2))) + 1
+    inner = np.geomspace(start, OUTER[0], number)[:-1]
+    edges = np.concatenate(([0.0], inner, OUTER))
+    if refine:
+        middle = 0.5 * (edges[1:] + edges[:-1])
+        edges = np.sort(np.concatenate((edges, middle)))
     u, w, basis, slope = elements(edges)
     r, rho2 = u + z, u * (u + 2 * z)
@@ -141,4 +148,7 @@
 z1, z2 = 1e-5, 1e-6
 u1, u2 = transverse(z1)[0], transverse(z2)[0]
+mesh_shift = transverse(z2, refine=True)[0] - u2
+# the logarithm below divides errors of U by z2^2 = 1e-12
+assert abs(mesh_shift) < 4e-12
 slope_at_zero = (u2 + 4) / z2
 assert abs(slope_at_zero / 32 - 1) < 1e-3
@@ -218,4 +228,5 @@
 print(f"same, numerical at g=1e-14             {leading_numeric:.4f} Ry_t")
 print(f"slope of U at z=0+                     {slope_at_zero:.3f} Ry_t/a_t")
+print(f"shift of U on halving the mesh         {mesh_shift:.1e} Ry_t")
 print(f"log coefficient of U (theory 128)      {log_coefficient:.2f}")
 print(f"log coefficient of E, numerical        {energy_log:.2f}")
```

After the repair:

```
Airy number a                          1.018793
<s^2>, formula / quadrature            0.749878 / 0.749878
coefficient of g^(1/3)                 10.2688 Ry_t
same, numerical at g=1e-14             10.2664 Ry_t
slope of U at z=0+                     31.998 Ry_t/a_t
shift of U on halving the mesh         8.0e-15 Ry_t
log coefficient of U (theory 128)      128.14
log coefficient of E, numerical        96.07
log coefficient of E, 128<s^2>         95.98
W near z=0                             18.55 a_t^-2
W(0.1), states / differences           2.8839 / 2.8839 a_t^-2
isotropic check, energy                -1.0000000 Ry_t
g=0.001 binding, upper bound           3.2380 Ry_t
g=0.001 binding, direct                3.2332 Ry_t
g=0.001 binding, lower bound           3.2291 Ry_t
g=0.001 binding, leading law           2.9731 Ry_t
Ge-like m_t, m_l (free masses)         0.082, 1.6
Ge-like relative permittivity          15.4
Ge-like g and g^(1/3)                  0.05125, 0.3714
transverse Bohr radius a_t             9.938 nm
transverse Rydberg Ry_t                4.704 meV
limit 4 Ry_t                           18.82 meV
Ge leading correction                  3.814 Ry_t
Ge binding, leading law                0.186 Ry_t = 0.87 meV
Ge binding, adiabatic upper bound      2.1443 Ry_t = 10.09 meV
Ge binding, direct                     2.0933 Ry_t = 9.85 meV
Ge binding, adiabatic lower bound      1.9636 Ry_t = 9.24 meV
direct: shift on enlarging basis       -9.9e-10 Ry_t
quoted binding                         9.8 meV
quoted binding / limit                 0.521
limit minus quoted binding             9.02 meV
m_l/m_t where leading law gives 90%    16919
binding there, lower/upper bound       3.6542 / 3.6550 Ry_t
binding if permittivity is 16          9.12 meV
density at nucleus                     3.60 a_t^-3
rough core radius                      0.12 nm
core shift, one valley, first order    0.45 meV
four times that first-order shift      1.8 meV
decay length, transverse               6.87 nm
decay length, longitudinal             1.56 nm
rough lattice constant                 0.57 nm
kT at 4, 77, 300 K                     0.34, 6.64, 25.85 meV
field scale binding/(e decay length)   0.0143 MV/cm
donor density of strong overlap        2.1e+17 cm^-3
binding / rough gap of 0.7 eV          0.0141
PASS
```
